# Why a relaxed AlN interlayer can keep later GaN from cracking: test program

```python
# RESULT UNDER TEST
# A relaxed AlN interlayer leaves later GaN with growth compression m.
# After cooling on a thick substrate, the stress of film k is
#   M_k (e_s - e_k) - 4 M_k / (M_s h_s) * sum_j M_j h_j (e_s - e_j),
# so m offsets about m / ((alpha_GaN - alpha_s) * cooling) of the tension.
# M: biaxial modulus (GPa), h: thickness (um), e: free in-plane strain,
# s: substrate. Positive stress is tension; positive curvature has a
# longer top face. Crack energies are per unit area of crack.
# Material parameters are rough typical values for GaN on Si(111).
import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Layer order: silicon, lower GaN, AlN interlayer, later GaN
thickness = np.array([675.0, 0.5, 0.01, 1.0])
modulus = np.array([229.0, 450.0, 470.0, 450.0])
expansion = np.array([3.6e-6, 5.6e-6, 4.5e-6, 5.6e-6])
poisson_si, poisson_nitride = 0.26, 0.25
lattice_gan, lattice_aln = 0.3189, 0.3112   # nm
cooling = 1000.0                          # K
room_temperature = 300.0                  # K
use_temperature = 450.0                   # K
relaxation = 0.8
growth_compression = 1.5e-3
fracture_energy = 4.0                     # J/m^2
wafer_diameter = 0.150                    # m
expansion_uncertainty = 0.3e-6            # 1/K
row_misfit = lattice_gan / lattice_aln - 1


def free_strains(aln_rows, later_rows, temperature_drop):
    """Free lengths from lattice rows, spacing and contraction."""
    rows = np.array([1.0, 1.0, aln_rows, later_rows])
    spacing = np.array([1.0, 1.0, lattice_aln / lattice_gan, 1.0])
    return rows * spacing * (1 - expansion * temperature_drop) - 1


def minimize_energy(h, m, e):
    """Minimize elastic energy over common strain and curvature."""
    bottoms = np.concatenate(([0.0], np.cumsum(h)[:-1])) - h[0] / 2
    points, weights = np.polynomial.legendre.leggauss(3)
    matrix, target = [], []
    for bottom, thick, stiff, free in zip(bottoms, h, m, e):
        for point, weight in zip(points, weights):
            z = bottom + thick * (1 + point) / 2
            scale = np.sqrt(stiff * thick * weight / 2) / (1 + free)
            matrix.append([scale, scale * z / h[0]])
            target.append(scale * free)
    solution = np.linalg.lstsq(np.array(matrix), np.array(target),
                               rcond=None)[0]
    middle = bottoms + h / 2
    common = solution[0] + solution[1] * middle / h[0]
    stress = m * (common - e) / (1 + e)
    substrate_top = m[0] * (solution[0] + solution[1] / 2 - e[0]) / (1 + e[0])
    return stress, solution[1] / h[0], substrate_top


def thin_film_formula(h, m, e):
    total_force = np.sum(m[1:] * h[1:] * (e[0] - e[1:]))
    stress = m[1:] * (e[0] - e[1:])
    stress = stress - 4 * m[1:] * total_force / (m[0] * h[0])
    return stress, -6 * total_force / (m[0] * h[0]**2), total_force


aln_rows = 1 + relaxation * row_misfit
later_rows = 1 + growth_compression
cold_strain = free_strains(aln_rows, later_rows, cooling)
cold_stress, cold_curvature, _ = minimize_energy(thickness, modulus, cold_strain)
formula_stress, _, cold_force = thin_film_formula(thickness, modulus, cold_strain)
thermal_strain = (expansion[3] - expansion[0]) * cooling
cooling_tension = modulus[3] * thermal_strain
simple_residual = modulus[3] * (thermal_strain - growth_compression)

# Finite strain changes the result by less than 1% of the cooling tension.
assert abs(cold_stress[3] - formula_stress[2]) < 0.01 * cooling_tension

# At tiny strain only the second-order thickness error should remain.
errors = []
for factor in (1.0, 4.0):
    test_h = thickness.copy()
    test_h[0] *= factor
    strain_scale = 1e-5
    small = strain_scale * cold_strain
    direct = minimize_energy(test_h, modulus, small)[0][3] / strain_scale
    formula = thin_film_formula(test_h, modulus, small)[0][2] / strain_scale
    errors.append(abs(direct - formula))
substrate_correction = 4 * modulus[3] * cold_force / (modulus[0] * thickness[0])
assert errors[0] < 0.05 * abs(substrate_correction)
assert 12 < errors[0] / errors[1] < 20

# One GaN film of the same total thickness is the comparison wafer.
film_depth = thickness[1:].sum()
single_stress = minimize_energy(np.array([thickness[0], film_depth]),
                                modulus[[0, 3]], cold_strain[[0, 1]])[0][1]
offset = (single_stress - cold_stress[3]) / single_stress
assert abs(offset - growth_compression / thermal_strain) < 0.02
coherent_stress = minimize_energy(thickness, modulus,
                                  free_strains(1.0, 1.0, cooling))[0][3]
assert abs(coherent_stress / single_stress - 1) < 0.01
full_offset_stress = minimize_energy(
    thickness, modulus, free_strains(aln_rows, 1 + thermal_strain, cooling))[0][3]
assert abs(full_offset_stress) < 0.02 * single_stress

# Compression in later GaN slightly increases tension in lower GaN.
without_compression = minimize_energy(
    thickness, modulus, free_strains(aln_rows, 1.0, cooling))[0]
lower_increase = cold_stress[1] - without_compression[1]
lower_formula = (4 * modulus[3]**2 * thickness[3] * growth_compression
                 / (modulus[0] * thickness[0]))
assert abs(lower_increase / lower_formula - 1) < 0.05

growth_strain = free_strains(aln_rows, later_rows, 0.0)
growth_stress, growth_curvature, growth_substrate = minimize_energy(
    thickness, modulus, growth_strain)
growth_formula = thin_film_formula(thickness, modulus, growth_strain)[1]
assert abs(growth_curvature / growth_formula - 1) < 0.03

# Half of a cracked cross-section is solved with four-node elements.
cell = 0.0125
graded = [0.0]
step = cell
while graded[-1] < 60.0:
    graded.append(graded[-1] + step)
    step *= 1.15
x_lines = np.array(graded)
interlayer_bottom = thickness[3] + thickness[2]
z_lines = np.concatenate((np.linspace(0, thickness[3], 81),
                          np.linspace(interlayer_bottom, film_depth, 41),
                          film_depth + x_lines[1:]))
z_middle = (z_lines[1:] + z_lines[:-1]) / 2
young_gan = modulus[3] * (1 - poisson_nitride)
young_aln = modulus[2] * (1 - poisson_nitride)
young_si = modulus[0] * (1 - poisson_si)
plane_gan = young_gan / (1 - poisson_nitride**2)
plane_aln = young_aln / (1 - poisson_nitride**2)


def crack_energy(depth, stress, kind):
    """Return energy per crack area (J/m^2) and minimum half-opening."""
    nx, nz = len(x_lines), len(z_lines)
    young = np.full(nz - 1, young_gan)
    poisson = np.full(nz - 1, poisson_nitride)
    if kind != "uniform":
        young[z_middle > film_depth] = young_si
        poisson[z_middle > film_depth] = poisson_si
    if kind == "interlayer":
        inside = (z_middle > thickness[3]) & (z_middle < interlayer_bottom)
        young[inside] = young_aln
    ix, iz = np.meshgrid(np.arange(nx - 1), np.arange(nz - 1), indexing="ij")
    ix, iz = ix.ravel(), iz.ravel()
    dx, dz = np.diff(x_lines)[ix], np.diff(z_lines)[iz]
    first = ix * nz + iz
    nodes = np.column_stack((first, first + nz, first + nz + 1, first + 1))
    dofs = np.empty((len(ix), 8), dtype=int)
    dofs[:, 0::2], dofs[:, 1::2] = 2 * nodes, 2 * nodes + 1
    elastic = np.zeros((len(ix), 3, 3))
    nu = poisson[iz]
    prefactor = young[iz] / ((1 + nu) * (1 - 2 * nu))
    elastic[:, 0, 0] = elastic[:, 1, 1] = prefactor * (1 - nu)
    elastic[:, 0, 1] = elastic[:, 1, 0] = prefactor * nu
    elastic[:, 2, 2] = prefactor * (1 - 2 * nu) / 2
    stiffness = np.zeros((len(ix), 8, 8))
    corners_x = np.array([-1, 1, 1, -1])
    corners_z = np.array([-1, -1, 1, 1])
    for px in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        for pz in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            slope_x = corners_x * (1 + corners_z * pz) / 2 / dx[:, None]
            slope_z = corners_z * (1 + corners_x * px) / 2 / dz[:, None]
            strain = np.zeros((len(ix), 3, 8))
            strain[:, 0, 0::2] = slope_x
            strain[:, 1, 1::2] = slope_z
            strain[:, 2, 0::2] = slope_z
            strain[:, 2, 1::2] = slope_x
            part = np.matmul(strain.transpose(0, 2, 1), np.matmul(elastic, strain))
            stiffness += part * (dx * dz / 4)[:, None, None]
    rows = np.repeat(dofs, 8, axis=1).ravel()
    columns = np.tile(dofs, (1, 8)).ravel()
    size = 2 * nx * nz
    matrix = coo_matrix((stiffness.ravel(), (rows, columns)),
                        shape=(size, size)).tocsr()
    load = np.zeros(size)
    for j in np.where(z_middle < depth)[0]:
        force = stress[j] * (z_lines[j + 1] - z_lines[j]) / 2
        load[2 * j] += force
        load[2 * (j + 1)] += force
    fixed = np.zeros((nx, nz, 2), dtype=bool)
    fixed[-1, :, :] = True
    fixed[:, -1, :] = True
    fixed[0, z_lines >= depth - 1e-9, 0] = True
    free = np.where(~fixed.ravel())[0]
    displacement = np.zeros(size)
    displacement[free] = spsolve(matrix[free][:, free].tocsc(), load[free])
    opening = displacement[0:2 * nz:2][z_lines < depth - 1e-9]
    return 1000 * np.dot(load, displacement) / depth, opening.min()


unit_stress = np.ones(len(z_middle))
unit_energy, _ = crack_energy(thickness[3], unit_stress, "uniform")
crack_factor = unit_energy * plane_gan / (1000 * thickness[3])
edge_crack_factor = 1.1215   # known factor for a half-plane edge crack
known_factor = np.pi * edge_crack_factor**2 / 2
assert abs(crack_factor / known_factor - 1) < 0.03  # mesh error near tip

single_energy, _ = crack_energy(film_depth, single_stress * unit_stress, "single")
critical_single = film_depth * fracture_energy / single_energy
stack_stress = np.where(z_middle < thickness[3], cold_stress[3],
                        np.where(z_middle < interlayer_bottom,
                                 cold_stress[2], cold_stress[1]))
upper_energy, upper_opening = crack_energy(thickness[3], stack_stress, "interlayer")
stack_energy, stack_opening = crack_energy(film_depth, stack_stress, "interlayer")
assert upper_opening > 0 and stack_opening > 0
assert single_energy > fracture_energy > max(upper_energy, stack_energy)

# Same mean growth compression, but fading linearly to zero at the surface.
surface_stress = cold_stress[3] + modulus[3] * growth_compression
fading_stress = stack_stress.copy()
in_upper = z_middle < thickness[3]
fading_stress[in_upper] = (surface_stress - 2 * modulus[3] * growth_compression
                           * z_middle[in_upper] / thickness[3])
fading_results = []
for depth in (0.2, 0.4, 0.6, 0.8):
    energy, opening = crack_energy(depth, fading_stress, "interlayer")
    assert opening > 0
    fading_results.append((energy, depth))
fading_energy, fading_depth = max(fading_results)
fading_stack, fading_opening = crack_energy(film_depth, fading_stress, "interlayer")
assert fading_opening > 0
assert upper_energy < fading_energy < fracture_energy
assert fading_stack < fracture_energy

use_drop = cooling - (use_temperature - room_temperature)
use_stress = minimize_energy(thickness, modulus,
                             free_strains(aln_rows, later_rows, use_drop))[0][3]
expansion_error = modulus[3] * expansion_uncertainty * cooling
bow = abs(cold_curvature) * 1e6 * wafer_diameter**2 / 8 * 1e6
aln_energy = 1000 * crack_factor * growth_stress[2]**2 * thickness[2] / plane_aln

print(f"Silicon thickness: {thickness[0]:.0f} um")
print(f"Lower GaN thickness: {1000*thickness[1]:.0f} nm")
print(f"AlN thickness: {1000*thickness[2]:.0f} nm")
print(f"Later GaN thickness: {1000*thickness[3]:.0f} nm")
print("Biaxial moduli Si, GaN, AlN:", modulus[[0, 1, 2]], "GPa")
print("Mean expansion Si, GaN, AlN:", expansion[[0, 1, 2]] * 1e6, "1e-6/K")
print(f"Poisson ratios Si, nitrides: {poisson_si:.2f}, {poisson_nitride:.2f}")
print(f"Lattice spacings GaN, AlN: {lattice_gan:.4f}, {lattice_aln:.4f} nm")
print(f"Cooling range: {cooling:.0f} K")
print(f"AlN relaxed fraction: {relaxation:.2f}")
print(f"Extra rows if AlN fully relaxed: {100*row_misfit:.2f} %")
print(f"Extra rows in this AlN: {100*(aln_rows-1):.2f} %")
print(f"Retained mean growth compression m: {100*growth_compression:.3f} %")
print(f"Thermal tensile strain: {100*thermal_strain:.3f} %")
print(f"Simple cooling tension: {cooling_tension:.3f} GPa")
print(f"Simple growth stress: {-modulus[3]*growth_compression:.3f} GPa")
print(f"Simple residual stress: {simple_residual:.3f} GPa")
print(f"Thin-film formula, later GaN: {formula_stress[2]:.3f} GPa")
print(f"Energy minimum, later GaN: {cold_stress[3]:.3f} GPa")
print(f"Substrate correction subtracted: {1000*substrate_correction:.1f} MPa")
print(f"Single GaN film stress: {single_stress:.3f} GPa")
print(f"Cooling tension offset: {100*offset:.1f} %")
print(f"Later GaN stress, coherent AlN: {coherent_stress:.3f} GPa")
print(f"Later GaN stress at m = thermal strain: {1000*full_offset_stress:.1f} MPa")
print(f"Lower GaN stress: {cold_stress[1]:.3f} GPa")
print(f"Lower GaN tension increase due to m: {1000*lower_increase:.1f} MPa")
print(f"AlN stress after cooling: {cold_stress[2]:.2f} GPa")
print(f"Curvature at growth: {growth_curvature*1e9:.1f} 1/km")
print(f"Thin-film curvature at growth: {growth_formula*1e9:.1f} 1/km")
print(f"Curvature after cooling: {cold_curvature*1e9:.1f} 1/km")
print(f"Crack factor Z, computed: {crack_factor:.3f} (no unit)")
print(f"Crack factor Z, known edge crack: {known_factor:.3f} (no unit)")
print(f"Plane-strain modulus of GaN: {plane_gan:.0f} GPa")
print(f"Chosen fracture energy: {fracture_energy:.1f} J/m^2")
print(f"Single film thickness: {1000*film_depth:.0f} nm")
print(f"Single film crack energy: {single_energy:.2f} J/m^2")
print(f"Single film critical thickness: {1000*critical_single:.0f} nm")
print(f"Crack energy in later GaN: {upper_energy:.2f} J/m^2")
print(f"Crack energy through full stack: {stack_energy:.2f} J/m^2")
print(f"Surface stress if compression fades: {surface_stress:.3f} GPa")
print(f"Largest sampled fading-case energy: {fading_energy:.2f} J/m^2")
print(f"Depth of that sampled crack: {1000*fading_depth:.0f} nm")
print(f"Full-stack energy if compression fades: {fading_stack:.2f} J/m^2")
print(f"Expansion difference uncertainty: {expansion_uncertainty*1e6:.1f} 1e-6/K")
print(f"Resulting stress uncertainty: +/- {expansion_error:.3f} GPa")
print(f"Later GaN stress at {use_temperature:.0f} K: {use_stress:.3f} GPa")
print(f"Wafer diameter: {1000*wafer_diameter:.0f} mm")
print(f"Wafer bow after cooling: {bow:.0f} um")
print(f"Bow divided by wafer thickness: {bow/thickness[0]:.2f} (no unit)")
print(f"Silicon top stress at growth: {1000*growth_substrate:.1f} MPa")
print(f"AlN stress at growth: {growth_stress[2]:.2f} GPa")
print(f"AlN crack energy at growth: {aln_energy:.2f} J/m^2")
print("tests ok")
```

Running it gives:

```
Silicon thickness: 675 um
Lower GaN thickness: 500 nm
AlN thickness: 10 nm
Later GaN thickness: 1000 nm
Biaxial moduli Si, GaN, AlN: [229. 450. 470.] GPa
Mean expansion Si, GaN, AlN: [3.6 5.6 4.5] 1e-6/K
Poisson ratios Si, nitrides: 0.26, 0.25
Lattice spacings GaN, AlN: 0.3189, 0.3112 nm
Cooling range: 1000 K
AlN relaxed fraction: 0.80
Extra rows if AlN fully relaxed: 2.47 %
Extra rows in this AlN: 1.98 %
Retained mean growth compression m: 0.150 %
Thermal tensile strain: 0.200 %
Simple cooling tension: 0.900 GPa
Simple growth stress: -0.675 GPa
Simple residual stress: 0.225 GPa
Thin-film formula, later GaN: 0.221 GPa
Energy minimum, later GaN: 0.222 GPa
Substrate correction subtracted: 8.2 MPa
Single GaN film stress: 0.889 GPa
Cooling tension offset: 75.1 %
Later GaN stress, coherent AlN: 0.888 GPa
Later GaN stress at m = thermal strain: -0.5 MPa
Lower GaN stress: 0.897 GPa
Lower GaN tension increase due to m: 7.8 MPa
AlN stress after cooling: 2.70 GPa
Curvature at growth: 36.8 1/km
Thin-film curvature at growth: 37.5 1/km
Curvature after cooling: -40.1 1/km
Crack factor Z, computed: 1.959 (no unit)
Crack factor Z, known edge crack: 1.976 (no unit)
Plane-strain modulus of GaN: 360 GPa
Chosen fracture energy: 4.0 J/m^2
Single film thickness: 1510 nm
Single film crack energy: 8.68 J/m^2
Single film critical thickness: 696 nm
Crack energy in later GaN: 0.31 J/m^2
Crack energy through full stack: 1.72 J/m^2
Surface stress if compression fades: 0.897 GPa
Largest sampled fading-case energy: 1.17 J/m^2
Depth of that sampled crack: 600 nm
Full-stack energy if compression fades: 2.09 J/m^2
Expansion difference uncertainty: 0.3 1e-6/K
Resulting stress uncertainty: +/- 0.135 GPa
Later GaN stress at 450 K: 0.088 GPa
Wafer diameter: 150 mm
Wafer bow after cooling: 113 um
Bow divided by wafer thickness: 0.17 (no unit)
Silicon top stress at growth: 3.8 MPa
AlN stress at growth: 2.29 GPa
AlN crack energy at growth: 0.27 J/m^2
tests ok
```
